Methyl Loss per Aluminium from the Microbalance Mass Ratio, part 2

A quartz microbalance follows one cycle of alumina deposition: a pulse of Al(CH₃)₃ (the metal pulse), then a water pulse, each with its purge. Sought is x, the mean number of methyl groups lost in the metal pulse and its purge, per aluminium atom added. Frequency is read on three plateaus: before the metal pulse, after it, and after the water pulse. Between the first and second, the mass gained per area is m_A and the frequency step Δf_A; between the first and third, they are m_C and Δf_C. The crystal's sensitivity cancels in the ratio:

R = m_A/m_C,

R = Δf_A/Δf_C.

Per area, n moles of aluminium are added. Molar masses in g/mol are M_T = 72.087 for Al(CH₃)₃, M_m = 16.043 for methane, M_w = 18.015 for water and M_ox = 50.980 for half a formula unit of Al₂O₃. Net retained hydroxyl hydrogen and methyl, per aluminium, are h and q.

The first derivation, from the composition of the solid with the usual valences (Al +3, hydroxyl H +1, O −2, CH₃ −1), gave the general formula

x = (M_T − Rμ)/M_m, with μ = M_ox + hM_w/2 + q(M_m − M_w/2),

and, for clean stationary growth (h = q = 0), the simple formula

x = (M_T − RM_ox)/M_m.

The second derivation follows the reactions. In the metal pulse,

Al(CH₃)₃ + x OH(surface) → x O–Al links + (3 − x) CH₃(surface) + x CH₄,

m_A = n(M_T − xM_m).

In the water pulse, exchange and condensation are admitted:

CH₃(surface) + H₂O → OH(surface) + CH₄,

2 OH(surface) → O(bridge) + H₂O.

The reverse of condensation is hydrolysis of a bridge. The number of condensations minus hydrolyses, per aluminium added, is w.

The worked reading uses a 6.0 MHz crystal at 450 K, with chosen steps Δf_A = −2.65 Hz and Δf_C = −2.80 Hz. It gives R = 0.9464, x = 1.486 and, at film density 3000 kg/m³, growth of 0.115 nm per cycle.

### The hydroxyl balance

First take clean stationary growth. All 3 − x remaining methyl groups are exchanged, and the surface must end with the number of hydroxyls with which it began. The metal pulse consumed x of them, exchange made 3 − x, and condensation removed 2w. Therefore

−x + (3 − x) − 2w = 0,

w = 3/2 − x.

Without net condensation or hydrolysis, stationary growth requires x = 3/2: half the methyl groups go in each pulse. This is a point of balance and not a general value of x. If fewer than 3/2 are lost in the metal pulse, the water pulse makes more hydroxyls than the next cycle will use, and the excess must condense. If more are lost, bridges must be hydrolysed to replace the hydroxyls that exchange alone cannot supply.

For the worked reading, x = 1.486 gives w = 0.014 water molecules per aluminium. The noise estimate below shows that a single cycle cannot distinguish this from zero. Averaging over many cycles reduces the noise, but not the systematic errors estimated below, several of which exceed 0.014.

### The mass of the water step

Let m_B be the mass gained in the water pulse. The two processes give

m_B = n[(3 − x)(M_w − M_m) − wM_w].

Insert w = 3/2 − x:

m_B = n[(3 − x)M_w − (3 − x)M_m − (3/2 − x)M_w].

The coefficient of M_w is (3 − x) − (3/2 − x) = 3/2, so x has dropped out of it:

m_B = n[(3/2)M_w − (3 − x)M_m].

The net water uptake is thus 3/2 molecules per aluminium whatever x is, while the methane release is 3 − x. The water step has zero mass at

x₀ = 3 − (3/2)M_w/M_m = 3 − 27.0225/16.043 = 1.316,

and in terms of this value

m_B = nM_m(x − x₀).

For x above x₀ the water pulse adds mass; for x below it the pulse removes mass. A falling mass in the water pulse is therefore no proof of etching or desorption of the film. Within clean stationary growth it says that fewer than 1.316 methyl groups were lost in the metal pulse.

### Solving for the number of ligands

The complete cycle has m_C = m_A + m_B, so

m_B/m_A = (1 − R)/R.

Cross-multiplication gives (1 − R)m_A = Rm_B. Insert the two masses and cancel n:

(1 − R)(M_T − xM_m) = R[(3/2)M_w − 3M_m + xM_m].

Expand the left side:

M_T − xM_m − RM_T + RxM_m = R[(3/2)M_w − 3M_m] + RxM_m.

The term RxM_m occurs on both sides and cancels. Solving for xM_m leaves

xM_m = M_T − R[M_T + (3/2)M_w − 3M_m].

The square bracket is what the whole cycle leaves behind: one precursor molecule and 3/2 water molecules enter, and three methane molecules leave. Its numerical value is 72.087 + 27.023 − 48.129 = 50.981 g/mol, equal to M_ox within rounding. The atoms show that the equality is more than numerical. The precursor and the water bring one Al, three C, twelve H and 3/2 O; three methane molecules remove three C and twelve H; one Al and 3/2 O remain. Thus

x = (M_T − RM_ox)/M_m,

as in the first half. Here the oxide composition was derived from the reactions and the stationary surface.

### The same balance with retained groups

If q methyl groups per aluminium survive the cycle, only 3 − x − q are exchanged. If the hydroxyl inventory grows by h per aluminium, its balance is

−x + (3 − x − q) − 2w = h,

w = (3 − 2x − q − h)/2.

The mass per mole of aluminium in the complete cycle is

μ = M_T − xM_m + (3 − x − q)(M_w − M_m) − wM_w.

The methane terms add to −(3 − q)M_m. The coefficient of M_w is

(3 − x − q) − (3 − 2x − q − h)/2 = (3 − q + h)/2.

Therefore

μ = M_T − (3 − q)M_m + (3 − q + h)M_w/2
= M_ox + hM_w/2 + q(M_m − M_w/2).

This is the μ of the first half. The coefficient of q now has a direct meaning: a retained methyl saves the release of one methane molecule and forgoes the uptake of half a water molecule.

### Tests on a surface that finds its own balance

Both derivations were tested on a stochastic surface model with 2000 sites. Each arriving precursor reacts with zero to three hydroxyls, with a probability per ligand that follows the current hydroxyl coverage. Adsorption stops when the number of methyl groups reaches the number of sites. The water pulse exchanges methyls, and hydroxyl pairs condense with a set probability. The solid is weighed from its inventory, while released methane is counted separately. After 20 cycles, sums are taken over 60 more. Stationarity is not imposed; it develops from these rules.

With a condensation probability of 0.40 the model gives R = 1.083. The count of methane gives x = 1.052, and so does the ratio formula. The water step removes mass, as it should for x below 1.316. With a probability of 0.05, R = 0.956, both values of x are 1.455, and the water step adds mass. With a probability of 0.02 and 200 bridges hydrolysed in every water pulse, R = 0.904 and both values are 1.622. In all three cases the net water release agrees with 3/2 − x within the tolerance of 0.003; in the last it is negative, −0.122 per aluminium.

These x values belong to the rules of the model and are not predictions for alumina growth. The test concerns the relation between R, x and the water balance.

Two further runs leave the conditions of the simple formula. In the first, a single cycle starts with 3000 hydroxyls on the 2000 sites, and the inventory falls by 0.518 per aluminium. The methane count is x = 1.711, but the simple formula gives 1.431. The general formula, with h = −0.518, restores 1.711. In the second, each methyl present at the water pulse has a 5 % chance of being buried, which gives q = 0.081. The count is 1.415, the simple formula gives 1.449, and the general formula again agrees with the count. The first case shows why a cycle in which the hydroxyl inventory still changes appreciably should not be evaluated as stationary growth.

### What each derivation assumes

The derivations share several assumptions. The frequency steps must represent mass, the aluminium counted in m_A must still be present at the end of the cycle, and no physisorbed precursor weighed on the middle plateau may desorb before the last. For the simple formula, both derivations also take h = q = 0.

The derivation from composition assumes the usual valences and a known composition of the added solid. It needs no mechanism for the water pulse. Water might react through several intermediates, and the result would be unchanged if the same solid remained. Nor does it need the identity of the gas in the metal pulse, provided that the solid obeys the valence rule and loses no oxygen in that pulse or its purge. For the same reason it says nothing about how much water is released by condensation.

The derivation from reactions assumes the listed processes. In return it does not take the oxide composition as an input: this follows from complete methyl exchange and a stationary hydroxyl inventory. It also gives the relation w = 3/2 − x and explains the sign of the water step. If another reaction contributes, the balance must be checked again. For example, a methyl group may react with a neighbouring hydroxyl in the water pulse, leaving an oxygen bridge and releasing methane. This does not change the formula for x, but each such event per aluminium lowers w by one below 3/2 − x.

Their agreement is not independent experimental evidence for x. Both use the same R, and a false reading enters both in the same way. A measurement of methane released in each pulse would supply separate evidence, because it does not rely on the microbalance ratio.

The shared assumption about aluminium can be given a size. Suppose that a fraction ε of the aluminium leaves during the water pulse and that what remains is clean oxide. With n the amount present after the metal pulse, m_C = n(1 − ε)M_ox, and hence x = [M_T − R(1 − ε)M_ox]/M_m. The simple formula is then too small by εRM_ox/M_m. For ε = 0.01 and R = 0.9464 this is 0.03.

The assumption that no oxygen leaves during the metal pulse and its purge can be sized in the same way. If w_A water molecules per aluminium leave by condensation before the middle plateau, then m_A = n(M_T − xM_m − w_A M_w), and the simple formula is too large by w_A M_w/M_m. For w_A = 0.04 this is 0.045. The surface model above does not contain this process.

### Noise and false frequency steps

Let F₀, F₁ and F₂ be the three plateau frequencies, with independent errors of standard deviation s_F. Since R = (F₁ − F₀)/(F₂ − F₀), a small change gives

dR = [dF₁ − R dF₂ − (1 − R)dF₀]/Δf_C.

Adding the independent variances gives

σ_R = s_F √[1 + R² + (1 − R)²]/|Δf_C|,

σ_x = σ_R M_ox/M_m.

For s_F = 0.020 Hz and the worked reading, the square root is 1.378. Hence σ_R = 0.020 × 1.378/2.80 = 0.0098 and σ_x = 0.031. A test with 200 000 random sets of readings gave 0.0312, against 0.0313 from the formula. One cycle therefore gives x = 1.49 ± 0.03 from this noise alone, and it does not distinguish x from 3/2.

A temperature offset on the middle plateau is not reduced by the cancellation of the sensitivity. At a rough crystal slope of 40 Hz/K, an offset of 1.0 mK changes that plateau by 0.040 Hz. The change in x is 3.178 × 0.040/2.80 = 0.045, with a sign set by the direction of the offset. If the offset repeats in every cycle, averaging over cycles does not remove it.

Physisorbed precursor has a definite sign. Suppose that 0.01 molecule per retained aluminium is present on the middle plateau and desorbs unreacted before the last. It adds 0.01M_T to the metal step and nothing to the cycle. The simple formula then gives too small an x, and the correction is

0.01 × 72.087/16.043 = +0.045.

If the mass on the middle plateau continues to fall during a longer purge, and thermal drift has been excluded, desorbing precursor is one possible cause. Slow further loss of methane is another, so the fall alone does not prove physisorption.

### The example beside real alumina growth

The temperature of 450 K, the film density of 3000 kg/m³ and the growth of 0.115 nm per cycle lie in the rough range of thermal alumina deposition from these two precursors. The frequency steps were chosen, so x = 1.49 is the evaluation of a model reading and not a measured property. Real films contain some hydrogen, which breaks the assumption h = 0. For a chosen low value of 0.05 hydrogen atoms per aluminium, about 2 % of the atoms in the film, the correction to x is −0.027. A residue of 0.01 methyl group per aluminium changes it by −0.004. At these input values, the millikelvin offset and the physisorbed precursor matter more than either impurity. This order is not general: the hydrogen correction grows in proportion to h and reaches the same size, 0.045, at about 0.085 hydrogen atoms per aluminium, or 3 % of the atoms in the film. Films grown near 450 K can hold several per cent of hydrogen. If it is bound as hydroxyl, the correction is about −0.06 at 4 % (h = 0.106) and −0.09 at 6 % (h = 0.165), larger than either of the other two errors. A reading meant to fix x within a few hundredths therefore needs control of temperature and purge time, a low-noise crystal and an estimate of the hydrogen retained in the film. The values used here are collected in the numerical output.

Table of computed values

```
Molar masses (g/mol): Al(CH3)3 72.087, CH4 16.043
Molar masses (g/mol): AlO1.5 50.980, H2O 18.015
x at which the water step has zero mass: 1.316
Surface model, strong condensation:
  R 1.0830, x counted 1.0519, x from R 1.0518
  net H2O released per Al 0.4482, 3/2 - x 0.4481
  water-step mass per Al (g/mol) -4.233
Surface model, weak condensation:
  R 0.9562, x counted 1.4547, x from R 1.4548
  net H2O released per Al 0.0452, 3/2 - x 0.0453
  water-step mass per Al (g/mol) 2.233
Surface model, bridge hydrolysis:
  R 0.9036, x counted 1.6217, x from R 1.6218
  net H2O released per Al -0.1218, 3/2 - x -0.1217
  water-step mass per Al (g/mol) 4.913
Surface model, first cycle, excess OH:
  h -0.5180, q 0.0000, R 0.9637
  x counted 1.7113, simple formula 1.4310, general 1.7113
Surface model, 5 % of methyls buried:
  h 0.0001, q 0.0809, R 0.9580
  x counted 1.4151, simple formula 1.4492, general 1.4151
Example: crystal 6.0 MHz at 450 K
Quartz density 2650 kg/m3, shear speed 3336 m/s
Film density 3000 kg/m3, shear speed 4500 m/s
Frequency steps (Hz): half-cycle -2.65, cycle -2.80
Quartz areal mass 73.67 mg/cm2
Mass per Hz 12.278 ng/cm2
Mass gains (ng/cm2): half-cycle 32.54, cycle 34.38
R 0.9464; methyls lost per Al x 1.486; left 1.514
Al added per cycle 4.061 nm^-2
Methyls lost 6.03 nm^-2, left 6.15 nm^-2
Thickness per cycle 0.1146 nm
Net H2O released by condensation per Al 0.0141
Resonator with 100 nm old film:
  relative error of one mass step -8.15e-04, of R 2.50e-08
Plateau noise 0.020 Hz: sigma_x formula 0.0313, sampled 0.0312
Corrections to x of the example:
  retained H, 0.05 per Al: -0.0266
  buried methyl, 0.01 per Al: -0.0042
  thermal offset 1.0 mK at 40 Hz/K: +/- 0.0454
  physisorbed Al(CH3)3, 0.01 per Al: +0.0449
```
